# Why End-Site Spin Loss Closes Two-Point Equations and Interior Loss Does Not: a program that tests the result

```python
# Result under test: for an XX chain with spin-lowering jumps at site m, the
# equations for G_ij = <c_i^dag c_j> close if m is an end site. If m is interior,
# pairs on opposite sides of m acquire -2*rate*<n_m c_i^dag c_j>.
# Symbols: J hopping, n_m occupation (spin up = occupied), c_m Jordan-Wigner
# fermion, M and S the drift matrix and source of the closed equation
# dG/dt = M G + G M^dag + S.  Units: energy J, hbar = 1, time 1/J, rates J.
# Site labels in the code start at 0; printed labels start at 1.
import numpy as np
from scipy.linalg import expm, solve_continuous_lyapunov, svd


def dag(a):
    return a.conj().T


def build(n_sites):
    """Spin lowering operators, fermions and occupations as matrices."""
    low = np.array([[0., 1.], [0., 0.]])
    sign = np.diag([1., -1.])
    one = np.eye(2)

    def chain(factors):
        out = np.eye(1)
        for f in factors:
            out = np.kron(out, f)
        return out
    spins, fermions = [], []
    for m in range(n_sites):
        right = [one] * (n_sites - m - 1)
        spins.append(chain([one] * m + [low] + right))
        fermions.append(chain([sign] * m + [low] + right))
    return spins, fermions, [dag(s) @ s for s in spins]


def dual(jump, obs):
    """Adjoint dissipator at unit rate, straight from its definition."""
    k = dag(jump) @ jump
    return dag(jump) @ obs @ jump - 0.5 * (k @ obs + obs @ k)


def spin_hamiltonian(spins, hop, energies):
    ham = sum(e * dag(s) @ s for e, s in zip(energies, spins))
    for a, b in zip(spins[:-1], spins[1:]):
        ham = ham + hop * (dag(a) @ b + dag(b) @ a)
    return ham


def hopping_matrix(hop, energies):
    n = len(energies)
    return np.diag(energies) + hop * (np.eye(n, k=1) + np.eye(n, k=-1))


def liouvillian(ham, jumps):
    one = np.eye(len(ham))
    out = -1j * (np.kron(ham, one) - np.kron(one, ham.T))
    for a in jumps:
        k = dag(a) @ a
        out = out + np.kron(a, a.conj())
        out = out - 0.5 * (np.kron(k, one) + np.kron(one, k.T))
    return out


def evolve(liou, rho, time):
    return (expm(liou * time) @ rho.reshape(-1)).reshape(rho.shape)


def steady(liou):
    _, sing, vh = svd(liou)
    assert sing[-1] < 1e-10 and sing[-2] > 1e-4   # one steady state only
    d = int(round(np.sqrt(len(liou))))
    rho = vh[-1].conj().reshape(d, d)
    return rho / np.trace(rho)


def mean(rho, obs):
    return np.trace(rho @ obs)


def two_point(rho, fermions):
    return np.array([[mean(rho, dag(a) @ b) for b in fermions]
                     for a in fermions])


def closed_matrices(h, gain, loss):
    gain, loss = np.array(gain), np.array(loss)
    return 1j * h - 0.5 * np.diag(gain + loss), np.diag(gain).astype(complex)


# ---- operator identities on five sites, every pair and every loss site ----
N = 5
sp, fe, occ = build(N)
energies = [0.3, -0.2, 0.5, 0.1, -0.4]
h = hopping_matrix(1.0, energies)
quadratic = sum(h[i, j] * dag(fe[i]) @ fe[j]
                for i in range(N) for j in range(N))
assert np.allclose(spin_hamiltonian(sp, 1.0, energies), quadratic)
identity_error = 0.0
straddling_count = []
for m in range(N):
    count = 0
    for i in range(N):
        for j in range(N):
            obs = dag(fe[i]) @ fe[j]
            expected = -0.5 * ((i == m) + (j == m)) * obs
            assert np.allclose(dual(fe[m], obs), expected)  # no string
            if (i - m) * (j - m) < 0:
                expected = expected - 2 * occ[m] @ obs
                count += 1
            err = np.abs(dual(sp[m], obs) - expected).max()
            identity_error = max(identity_error, err)
    straddling_count.append(count)
assert identity_error < 1e-12

parity = np.eye(2**N)
for x in occ:
    parity = parity @ (np.eye(2**N) - 2 * x)
assert np.allclose(sp[-1], parity @ fe[-1])
rng = np.random.default_rng(7)
general = rng.normal(size=(2**N, 2**N))
even = 0.5 * (general + parity @ general @ parity)
assert np.allclose(dual(sp[-1], even), dual(fe[-1], even))
assert not np.allclose(dual(sp[-1], fe[0]), dual(fe[-1], fe[0]))
four_point = occ[4] @ dag(fe[0]) @ fe[3]
assert np.allclose(dual(sp[2], four_point), -2 * occ[2] @ four_point)

# ---- part outside all operators of degree at most two, four sites ----
sp4, fe4, occ4 = build(4)
basis = [np.eye(16)] + [dag(a) @ b for a in fe4 for b in fe4]
for i in range(4):
    for j in range(i + 1, 4):
        basis += [fe4[i] @ fe4[j], dag(fe4[i]) @ dag(fe4[j])]
basis = np.array([b.reshape(-1) for b in basis]).T


def quartic_weight(site, rate_down, rate_up):
    worst = 0.0
    for a in fe4:
        for b in fe4:
            obs = dag(a) @ b
            v = (rate_down * dual(sp4[site], obs)
                 + rate_up * dual(dag(sp4[site]), obs)).reshape(-1)
            coef = np.linalg.lstsq(basis, v, rcond=None)[0]
            rest = np.linalg.norm(v - basis @ coef) / np.linalg.norm(obs)
            worst = max(worst, rest)
    return worst


up_rates = [0.0, 0.4, 1.0]
weights = [quartic_weight(1, 1.0, u) for u in up_rates]
assert np.allclose(weights, [abs(1.0 - u) for u in up_rates], atol=1e-10)
end_weight = quartic_weight(3, 1.0, 0.0)
assert end_weight < 1e-10

# ---- (a) pump at the first site, drain at the last site ----
J, gamma = 1.0, 1.0
liou = liouvillian(spin_hamiltonian(sp4, J, [0.0] * 4),
                   [np.sqrt(gamma) * dag(sp4[0]), np.sqrt(gamma) * sp4[3]])
M, S = closed_matrices(hopping_matrix(J, [0.0] * 4),
                       [gamma, 0, 0, 0], [0, 0, 0, gamma])
G_closed = solve_continuous_lyapunov(M, -S)
G_end = two_point(steady(liou), fe4)
end_error = np.abs(G_end - G_closed).max()
assert end_error < 1e-9
I_end = gamma * G_end[3, 3].real
I_formula = 2 * gamma * J**2 / (gamma**2 + 4 * J**2)
assert abs(I_end - I_formula) < 1e-9
for length in (2, 7, 20):
    for rate in (0.5, 3.0):
        gain, loss = np.zeros(length), np.zeros(length)
        gain[0], loss[-1] = rate, rate
        Mx, Sx = closed_matrices(hopping_matrix(J, [0.0] * length), gain, loss)
        Gx = solve_continuous_lyapunov(Mx, -Sx)
        assert abs(rate * Gx[-1, -1].real
                   - 2 * rate * J**2 / (rate**2 + 4 * J**2)) < 1e-8
a = rng.normal(size=(16, 16)) + 1j * rng.normal(size=(16, 16))
rho0 = a @ dag(a) / np.trace(a @ dag(a))
G0 = two_point(rho0, fe4)
U = expm(M * 1.3)
random_error = np.abs(two_point(evolve(liou, rho0, 1.3), fe4)
                      - G_closed - U @ (G0 - G_closed) @ dag(U)).max()
assert random_error < 1e-9

# ---- (b) loss at the middle of three sites: a trapped excitation ----
sp3, fe3, occ3 = build(3)
H3 = spin_hamiltonian(sp3, J, [0.0] * 3)
h3 = hopping_matrix(J, [0.0] * 3)
vacuum = np.zeros(8)
vacuum[0] = 1.0
outer = (dag(fe3[0]) + dag(fe3[2])) @ vacuum / np.sqrt(2)
psi = dag(fe3[1]) @ outer
rho_pair = np.outer(psi, psi).astype(complex)
after_jump = sp3[1] @ psi
assert np.linalg.norm(H3 @ after_jump) < 1e-12      # cannot hop to the sink
assert np.linalg.norm(H3 @ (fe3[1] @ psi)) > 1.0    # bare fermion jump can
L_spin = liouvillian(H3, [np.sqrt(gamma) * sp3[1]])
L_bare = liouvillian(H3, [np.sqrt(gamma) * fe3[1]])
M3, _ = closed_matrices(h3, [0, 0, 0], [0, gamma, 0])
G_start = two_point(rho_pair, fe3)
rows = []
for t in (0.0, 1.0, 5.0, 20.0):
    rho = evolve(L_spin, rho_pair, t)
    G = two_point(rho, fe3)
    U = expm(M3 * t)
    G_lin = U @ G_start @ dag(U)
    G_bare = two_point(evolve(L_bare, rho_pair, t), fe3)
    assert np.allclose(G_bare, G_lin, atol=1e-9)
    coherence = mean(rho, dag(sp3[0]) @ sp3[2]).real
    quartic = mean(rho, occ3[1] @ dag(fe3[0]) @ fe3[2]).real
    wick = (G[1, 1] * G[0, 2] - G[1, 2] * G[0, 1]).real
    decay = np.exp(-gamma * t)
    assert abs(np.trace(G).real - 1 - decay) < 1e-9
    assert abs(G[0, 2].real - decay + 0.5) < 1e-9
    assert abs(coherence + 0.5) < 1e-9
    assert abs(quartic - 0.5 * decay) < 1e-9
    rows.append((t, np.trace(G).real, np.trace(G_lin).real, G[0, 2].real,
                 G_lin[0, 2].real, coherence, quartic, wick))
assert abs(rows[0][6] - rows[0][7]) < 1e-12  # initial state obeys Wick
assert abs(rows[1][6] - rows[1][7]) > 0.1    # the later state does not
assert rows[-1][2] < 1e-3
single = np.outer(outer, outer).astype(complex)
U = expm(M3 * 1.7)
single_error = np.abs(two_point(evolve(L_spin, single, 1.7), fe3)
                      - U @ two_point(single, fe3) @ dag(U)).max()
assert single_error < 1e-9

# ---- (c) pumps at both ends, drain in the middle ----
pumps = [np.sqrt(gamma) * dag(sp3[0]), np.sqrt(gamma) * dag(sp3[2])]
rho_s = steady(liouvillian(H3, pumps + [np.sqrt(gamma) * sp3[1]]))
rho_b = steady(liouvillian(H3, pumps + [np.sqrt(gamma) * fe3[1]]))
G_s, G_b = two_point(rho_s, fe3), two_point(rho_b, fe3)
Mc, Sc = closed_matrices(h3, [gamma, 0, gamma], [0, gamma, 0])
G_c = solve_continuous_lyapunov(Mc, -Sc)
assert np.allclose(G_b, G_c, atol=1e-9)
missing = np.zeros((3, 3), complex)
for i, j in ((0, 2), (2, 0)):
    missing[i, j] = -2 * gamma * mean(rho_s, occ3[1] @ dag(fe3[i]) @ fe3[j])
unclosed = Mc @ G_s + G_s @ dag(Mc) + Sc
full_residual = np.abs(unclosed + missing).max()
closed_residual = np.abs(unclosed).max()
assert full_residual < 1e-9 and closed_residual > 1e-3
I_s, I_b, I_c = [gamma * g[1, 1].real for g in (G_s, G_b, G_c)]
assert abs(I_s - I_c) > 0.005


def orbital(G, sign):
    """Occupation of the orbital (site 1 + sign * site 3)/sqrt(2)."""
    return 0.5 * (G[0, 0] + G[2, 2] + sign * (G[0, 2] + G[2, 0])).real


print("Units: energy J, hbar = 1, time 1/J, rates and currents J")
print(f"hopping J = {J:.1f}; every pump and loss rate = {gamma:.1f} J")
print("Five sites: ordered pairs with a quartic term, loss site 1..5:",
      straddling_count)
print(f"largest operator-identity error = {identity_error:.1e}")
print("Four sites, site 2, lowering rate 1 J: norm of quartic part")
for u, w in zip(up_rates, weights):
    print(f"  raising rate {u:.1f} J: {w:.4f} J")
print(f"  lowering at last site only: {end_weight:.1e} J")
print("(a) Four sites, pump at 1, drain at 4")
print("  occupations:", np.round(np.diag(G_end).real, 4))
print(f"  current, full spin equation = {I_end:.6f} J")
print(f"  current, formula            = {I_formula:.6f} J")
print(f"  largest error in G, steady state = {end_error:.1e}")
print(f"  largest error in G, random start, t=1.3/J = {random_error:.1e}")
print("(b) Three sites, loss at 2, two excitations at start")
for t, n_s, n_l, g_s, g_l, coh, q, w in rows:
    print(f"  t = {t:.0f}/J: total number spin {n_s:.5f}, closed {n_l:.5f}")
    print(f"    G13 spin {g_s:.5f}, closed {g_l:.5f}; "
          f"spin coherence {coh:.5f}")
    print(f"    quartic average {q:.5f}, Wick value {w:.5f}")
print(f"  single excitation, largest error of closed G = {single_error:.1e}")
print("(c) Three sites, pumps at 1 and 3, drain at 2")
print(f"  drain current: spin jump          = {I_s:.6f} J")
print(f"  drain current: bare fermion jump  = {I_b:.6f} J")
print(f"  drain current: closed equation    = {I_c:.6f} J")
print(f"  spin current / closed current     = {I_s / I_c:.4f}")
for name, g in (("spin", G_s), ("closed", G_c)):
    print(f"  {name}: occupations {np.round(np.diag(g).real, 4)}, "
          f"G13 {g[0, 2].real:.5f}")
    print(f"    symmetric orbital {orbital(g, 1):.5f}, "
          f"antisymmetric {orbital(g, -1):.5f}")
print(f"  quartic average <n2 c1^dag c3> = "
      f"{mean(rho_s, occ3[1] @ dag(fe3[0]) @ fe3[2]).real:.6f}")
print(f"  equation residual with quartic term    = {full_residual:.1e} J")
print(f"  equation residual without quartic term = {closed_residual:.6f} J")
print("done: every assertion held")
```

Printed output:

```
Units: energy J, hbar = 1, time 1/J, rates and currents J
hopping J = 1.0; every pump and loss rate = 1.0 J
Five sites: ordered pairs with a quartic term, loss site 1..5: [0, 6, 8, 6, 0]
largest operator-identity error = 0.0e+00
Four sites, site 2, lowering rate 1 J: norm of quartic part
  raising rate 0.0 J: 1.0000 J
  raising rate 0.4 J: 0.6000 J
  raising rate 1.0 J: 0.0000 J
  lowering at last site only: 2.4e-16 J
(a) Four sites, pump at 1, drain at 4
  occupations: [0.6 0.5 0.5 0.4]
  current, full spin equation = 0.400000 J
  current, formula            = 0.400000 J
  largest error in G, steady state = 1.2e-15
  largest error in G, random start, t=1.3/J = 7.1e-16
(b) Three sites, loss at 2, two excitations at start
  t = 0/J: total number spin 2.00000, closed 2.00000
    G13 spin 0.50000, closed 0.50000; spin coherence -0.50000
    quartic average 0.50000, Wick value 0.50000
  t = 1/J: total number spin 1.36788, closed 1.28885
    G13 spin -0.13212, closed 0.34128; spin coherence -0.50000
    quartic average 0.18394, Wick value -0.04860
  t = 5/J: total number spin 1.00674, closed 0.16832
    G13 spin -0.49326, closed 0.04928; spin coherence -0.50000
    quartic average 0.00337, Wick value -0.00332
  t = 20/J: total number spin 1.00000, closed 0.00009
    G13 spin -0.50000, closed 0.00002; spin coherence -0.50000
    quartic average 0.00000, Wick value -0.00000
  single excitation, largest error of closed G = 2.8e-16
(c) Three sites, pumps at 1 and 3, drain at 2
  drain current: spin jump          = 0.533333 J
  drain current: bare fermion jump  = 0.444444 J
  drain current: closed equation    = 0.444444 J
  spin current / closed current     = 1.2000
  spin: occupations [0.7333 0.5333 0.7333], G13 -0.06667
    symmetric orbital 0.66667, antisymmetric 0.80000
  closed: occupations [0.7778 0.4444 0.7778], G13 -0.22222
    symmetric orbital 0.55556, antisymmetric 1.00000
  quartic average <n2 c1^dag c3> = -0.100000
  equation residual with quartic term    = 1.1e-16 J
  equation residual without quartic term = 0.200000 J
done: every assertion held
```
